# Weighted trap charge from constant-capacitance voltage transients: test program

```python
"""Constant-capacitance trap spectroscopy of an n-type MOS capacitor.

Result under test: if feedback keeps the high-frequency capacitance C fixed,
    V(t) - V(0) = q * integral w(x) m(x,t) dx,  w(x) = t_ox/eps_ox + x/eps_s,
for any ratio of trap density NT to net density N. The integral covers the
depleted layer.
Symbols: x depth below the oxide; m density of electrons emitted from traps;
N net positive charge density with full traps (= bulk electron density);
NT trap density; V = flat-band voltage minus gate voltage; phi band bending (V);
W = eps_s*(1/C - t_ox/eps_ox) depletion width; Delta = E_F - E_T in the bulk (eV);
e emission rate; G(x) = integral of w from 0 to x.
The numerical side solves Poisson's equation with electron tails, the linear
probe response with frozen traps, and local capture and emission kinetics.
SI units inside, engineering units in the output.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q, kB, hbar = sc.e, sc.k, sc.hbar
# Rough typical values for a SiO2 / beta-Ga2O3 capacitor
T = 350.0
N = 1e22
NT_main = 1e22
E_trap = 0.80
sigma = 1e-19
mass = 0.28 * sc.m_e
gap = 4.8
eps_s = 10.0 * sc.epsilon_0
eps_ox = 3.9 * sc.epsilon_0
t_ox = 20e-9
W_set = 700e-9

vt = kB * T / q
Nc = 2 * (mass * kB * T / (2 * np.pi * hbar**2))**1.5
Delta = E_trap - vt * np.log(Nc / N)
v_th = np.sqrt(3 * kB * T / mass)
e_rate = sigma * v_th * Nc * np.exp(-E_trap / vt)
C_ox = eps_ox / t_ox
C_set = 1 / (1 / C_ox + W_set / eps_s)
L_debye = np.sqrt(eps_s * vt / (q * N))
lam = np.sqrt(2 * eps_s * (Delta - vt) / (q * N))
x2 = W_set - lam


def w(x):
    return 1 / C_ox + x / eps_s


def G(x):
    return x / C_ox + x**2 / (2 * eps_s)


# Grid: the last unknown lies one spacing before the neutral boundary phi = 0
h = 2e-9
x = np.arange(0, W_set + 12 * L_debye, h)
cell = np.full(x.size, h)
cell[0] = h / 2
k_cell = q * h * cell / eps_s
a_gate = h * C_ox / eps_s


def electrons(phi):
    return N * np.exp(np.minimum(-phi / vt, 50.0))


def jacobian(phi):
    band = np.ones((3, x.size))
    band[1] = -2 - k_cell * electrons(phi) / vt
    band[1, 0] += 1 - a_gate
    return band


def solve_poisson(V, m, phi):
    """Return bending and high-frequency capacitance at frozen traps."""
    for _ in range(100):
        res = -2 * phi - k_cell * (N + m - electrons(phi))
        res[:-1] += phi[1:]
        res[1:] += phi[:-1]
        res[0] += phi[0] + a_gate * (V - phi[0])
        step = solve_banded((1, 1), jacobian(phi), -res)
        phi = phi + step
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    drive = np.zeros(x.size)
    drive[0] = -a_gate
    u = solve_banded((1, 1), jacobian(phi), drive)
    return phi, C_ox * (1 - u[0])


def hold_capacitance(V, m, phi):
    """Feedback loop: search for the voltage that restores C_set."""
    for _ in range(40):
        phi, C = solve_poisson(V, m, phi)
        if abs(C / C_set - 1) < 1e-10:
            return V, phi, C
        V += (C - C_set) * q * N * eps_s / C**3
    raise RuntimeError("feedback did not converge")


phi_guess = q * N / (2 * eps_s) * np.maximum(W_set - x, 0)**2
V0, phi0, C0 = hold_capacitance(q * N * G(W_set), np.zeros(x.size), phi_guess)

# Electron tail: width seen by the probe, and the voltage with its kT/q term
W_charge = np.sum(cell * (N - electrons(phi0))) / N
V0_formula = q * N * G(W_set) + vt
assert abs(W_charge / W_set - 1) < 1e-3   # grid error of the tail
assert abs(V0 - V0_formula) < 0.05 * vt   # resolves the kT/q term

# Time in units of 1/e; index 16 is the time ln 2
# The finite step raises the constant-voltage signal fraction there by about 0.003
dt = np.log(2) / 16
steps = 192
time = dt * np.arange(steps + 1)
tau_tunnel = hbar / (2 * kB * T)
F_char = np.sqrt(3 * mass * hbar / tau_tunnel**3) / q


def transient(NT, feedback, tunnelling=False):
    m, phi, V, C = np.zeros(x.size), phi0.copy(), V0, C0
    rows = [(V, C, 0.0, 0.0)]
    for _ in range(steps):
        y = np.exp((Delta - phi) / vt)     # capture rate over emission rate
        boost = 1.0
        if tunnelling:
            boost = np.exp((np.gradient(phi, h) / F_char)**2)
        m_eq = NT / (1 + y)
        m = m_eq + (m - m_eq) * np.exp(-(1 + y) * boost * dt)
        if feedback:
            V, phi, C = hold_capacitance(V, m, phi)
        else:
            phi, C = solve_poisson(V, m, phi)
        rows.append((V, C, q * np.sum(cell * w(x) * m), q * np.sum(cell * m)))
    return np.array(rows).T, m, phi


# Weighted-charge law over a wide range of trap densities, both modes
ratios = [0.01, 0.1, 1.0, 3.0]
dV_per_trap, dC_per_trap = [], []
worst_law = 0.0
for r in ratios:
    cc, m_cc, phi_cc = transient(r * N, True)
    cv, m_cv, phi_cv = transient(r * N, False)
    dV = cc[0] - V0
    worst_law = max(worst_law, np.max(np.abs(dV - cc[2])) / dV[-1])
    dV_per_trap.append(dV[-1] / r)
    dC_per_trap.append((cv[1, -1] - C0) / r)
    if r * N == NT_main:
        main, m_main, phi_main, fixedV = cc, m_cc, phi_cc, cv
assert worst_law < 1e-6
rel_V = np.array(dV_per_trap) / dV_per_trap[0]
rel_C = np.array(dC_per_trap) / dC_per_trap[0]
assert np.max(np.abs(rel_V - 1)) < 0.01   # finite width of the trap edge
assert rel_C[-1] < 0.8                    # constant voltage is not linear

# Sharp-edge amplitude and exponential law
dV = main[0] - V0
Q = main[3]
dV_formula = q * NT_main * G(x2)
shape_error = np.max(np.abs(dV / dV[-1] - (1 - np.exp(-time))))
assert abs(dV[-1] / dV_formula - 1) < 0.01
assert shape_error < 0.03                 # edge traps relax faster
ratio_VQ = dV[1:] / Q[1:]
assert abs(ratio_VQ[15] / ratio_VQ[-1] - 1) < 0.03
assert abs(ratio_VQ[-1] / (G(x2) / x2) - 1) < 0.01

# Constant-voltage final width and linearized reading
W_v = eps_s * (1 / fixedV[1] - 1 / C_ox)
W_end = brentq(lambda s: N * G(s) + NT_main * G(s - lam) - N * G(W_set),
               lam, W_set)
assert abs(W_v[-1] / W_end - 1) < 0.01
NT_cc = dV[-1] / (q * G(x2))
NT_cv = N * w(W_set) * (W_set - W_v[-1]) / G(x2)
assert NT_cv < 0.9 * NT_main
frac_cv = (fixedV[1, 16] - C0) / (fixedV[1, -1] - C0)
frac_cc = dV[16] / dV[-1]
assert frac_cv > 0.52

# Slope dV/dW = q N / C with the inner traps emptied and frozen
V_end = main[0, -1]
_, C_hi = solve_poisson(V_end + 0.01, m_main, phi_main)
_, C_lo = solve_poisson(V_end - 0.01, m_main, phi_main)
slope_num = 0.02 / (eps_s * (1 / C_hi - 1 / C_lo))
assert abs(slope_num / (q * N / C_set) - 1) < 2e-3
loop_error = q * N * eps_s / C_set**2 * 1e-4

# Interface traps emit a sheet density M
M = 1e15
m_sheet = np.zeros(x.size)
m_sheet[0] = M / cell[0]
V_sheet, _, _ = hold_capacitance(V0, m_sheet, phi0)
assert abs((V_sheet - V0) / (q * M / C_ox) - 1) < 1e-6

# Field-dependent emission: the weighted law must survive
# The tunnelling time omits its defect-specific term, which can change the
# rate factor by orders of magnitude and reverse the drift of dV/Q
tun, m_tun, phi_tun = transient(NT_main, True, tunnelling=True)
dV_tun = tun[0] - V0
law_tun = np.max(np.abs(dV_tun - tun[2])) / dV_tun[-1]
assert law_tun < 1e-6
drift_tun = (dV_tun[16] / tun[3, 16]) / (dV_tun[-1] / tun[3, -1]) - 1
drift_plain = ratio_VQ[15] / ratio_VQ[-1] - 1

# Sizes of neglected effects
F_s = C_ox * (V_end - phi_main[0]) / eps_s
F_ox = F_s * eps_s / eps_ox
tunnel_factor = np.exp((F_s / F_char)**2)
pf_lowering = np.sqrt(q * F_s / (np.pi * eps_s))
n_i = Nc * np.exp(-gap / (2 * vt))        # equal band densities assumed
drift_T = (2 + E_trap / vt) / T


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("temperature", T, "K")
show("net density N", N * 1e-6, "cm^-3")
show("trap density NT", NT_main * 1e-6, "cm^-3")
show("donor density N+NT", (N + NT_main) * 1e-6, "cm^-3")
show("trap depth below band", E_trap, "eV")
show("capture cross-section", sigma * 1e4, "cm^2")
show("electron mass / free mass", mass / sc.m_e)
show("permittivity ratios Ga2O3", eps_s / sc.epsilon_0)
show("permittivity ratio SiO2", eps_ox / sc.epsilon_0)
show("oxide thickness", t_ox * 1e9, "nm")
show("held width W", W_set * 1e9, "nm")
show("thermal voltage kT/q", vt * 1e3, "mV")
show("band density Nc", Nc * 1e-6, "cm^-3")
show("Delta", Delta, "eV")
show("exp(-Delta/kT)", np.exp(-Delta / vt), "", ".2e")
show("emission rate e", e_rate, "1/s")
show("held capacitance", C_set * 1e5, "nF/cm^2")
show("Debye length", L_debye * 1e9, "nm")
show("edge distance lambda", lam * 1e9, "nm")
show("emission depth x2", x2 * 1e9, "nm")
show("V0 solver", V0, "V", ".5f")
show("V0 formula", V0_formula, "V", ".5f")
print("t (s) | dV (V) | Q (uC/cm^2) | dV/Q (V cm^2/uC)")
for i in (8, 16, 32, 64, steps):
    print(f"{time[i] / e_rate:.3f} | {dV[i]:.4f} | "
          f"{Q[i] * 100:.5f} | {dV[i] / Q[i] / 100:.3f}")
show("final dV, sharp-edge formula", dV_formula, "V", ".4f")
show("dV/Q formula", G(x2) / x2 / 100, "V cm^2/uC", ".3f")
show("largest error of weighted law", worst_law, "", ".1e")
show("largest departure from exponential", 100 * shape_error, "%", ".2f")
print("NT/N | dV/NT rel. | dC/NT rel. (fixed V)")
for r, a, b in zip(ratios, rel_V, rel_C):
    print(f"{r:.2f} | {a:.4f} | {b:.4f}")
show("NT read at constant C", NT_cc * 1e-6, "cm^-3")
show("NT read at constant V, linearized", NT_cv * 1e-6, "cm^-3")
show("final W at constant V, solver", W_v[-1] * 1e9, "nm")
show("final W at constant V, formula", W_end * 1e9, "nm")
show("signal fraction at ln2/e, constant C", frac_cc, "", ".3f")
show("signal fraction at ln2/e, constant V", frac_cv, "", ".3f")
show("dV of 1e11 cm^-2 interface traps", (V_sheet - V0) * 1e3, "mV")
show("dV for 1e-4 loop error in C", loop_error * 1e3, "mV", ".3f")
show("largest field in Ga2O3", F_s * 1e-8, "MV/cm", ".3f")
show("largest field in SiO2", F_ox * 1e-8, "MV/cm", ".3f")
show("tunnelling rate factor at surface, no defect term", tunnel_factor, "", ".3f")
show("weighted-law error with tunnelling", law_tun, "", ".1e")
show("dV/Q drift after ln2/e, plain", 100 * drift_plain, "%", ".2f")
show("dV/Q drift after ln2/e, tunnelling, no defect term", 100 * drift_tun, "%", ".2f")
show("Poole-Frenkel factor if donor-like, along field, static permittivity", np.exp(pf_lowering / vt), "", ".2g")
show("degeneracy measure N/Nc", N / Nc, "", ".2e")
show("intrinsic density, rough", n_i * 1e-6, "cm^-3", ".0e")
show("change of e per kelvin", 100 * drift_T, "%", ".2f")
print("every check passed")
```

Printed output:

```
temperature: 350 K
net density N: 1e+16 cm^-3
trap density NT: 1e+16 cm^-3
donor density N+NT: 2e+16 cm^-3
trap depth below band: 0.8 eV
capture cross-section: 1e-15 cm^2
electron mass / free mass: 0.28
permittivity ratios Ga2O3: 10
permittivity ratio SiO2: 3.9
oxide thickness: 20 nm
held width W: 700 nm
thermal voltage kT/q: 30.16 mV
band density Nc: 4.685e+18 cm^-3
Delta: 0.6145 eV
exp(-Delta/kT): 1.42e-09
emission rate e: 0.3377 1/s
held capacitance: 11.79 nF/cm^2
Debye length: 40.83 nm
edge distance lambda: 254.1 nm
emission depth x2: 445.9 nm
V0 solver: 5.11303 V
V0 formula: 5.11304 V
t (s) | dV (V) | Q (uC/cm^2) | dV/Q (V cm^2/uC)
1.026 | 0.6772 | 0.02143 | 31.598
2.052 | 1.1375 | 0.03626 | 31.369
4.105 | 1.6835 | 0.05399 | 31.181
8.210 | 2.0863 | 0.06717 | 31.061
24.630 | 2.2179 | 0.07150 | 31.017
final dV, sharp-edge formula: 2.2123 V
dV/Q formula: 30.970 V cm^2/uC
largest error of weighted law: 5.4e-08
largest departure from exponential: 1.31 %
NT/N | dV/NT rel. | dC/NT rel. (fixed V)
0.01 | 1.0000 | 1.0000
0.10 | 1.0001 | 0.9712
1.00 | 1.0010 | 0.7713
3.00 | 1.0028 | 0.5575
NT read at constant C: 1.003e+16 cm^-3
NT read at constant V, linearized: 6.599e+15 cm^-3
final W at constant V, solver: 592.6 nm
final W at constant V, formula: 592.9 nm
signal fraction at ln2/e, constant C: 0.513
signal fraction at ln2/e, constant V: 0.595
dV of 1e11 cm^-2 interface traps: 92.8 mV
dV for 1e-4 loop error in C: 1.021 mV
largest field in Ga2O3: 0.207 MV/cm
largest field in SiO2: 0.532 MV/cm
tunnelling rate factor at surface, no defect term: 1.195
weighted-law error with tunnelling: 8.3e-09
dV/Q drift after ln2/e, plain: 1.13 %
dV/Q drift after ln2/e, tunnelling, no defect term: 0.34 %
Poole-Frenkel factor if donor-like, along field, static permittivity: 37
degeneracy measure N/Nc: 2.13e-03
intrinsic density, rough: 1e-16 cm^-3
change of e per kelvin: 8.15 %
every check passed
```
